\section*{Stop-band width of a weak-contrast multilayer}

\subsection*{The stack and the statement}

A periodic mirror repeats two layers: A, with refractive index $n_A$ and thickness $Gd$, and B, with index $n_B$ and thickness $(1-G)d$. The period is $d$, and $0<G<1$. Light arrives at normal incidence. The materials are nonmagnetic and lossless, and their indices are constant across the band. Define
\begin{equation}
\Delta=n_A-n_B,\qquad \bar n=Gn_A+(1-G)n_B,\qquad k=\frac{2\pi}{\lambda},\qquad k_B=\frac{\pi}{\bar n d},
\label{eq:defs}
\end{equation}
where $\lambda$ is the vacuum wavelength. The Bragg condition of the lowest order is $k=k_B$, or $\lambda_B=2\bar n d$.

The result to be shown is that a thick stack reflects totally for $k_-<k<k_+$, with the full relative width
\begin{equation}
W=\frac{k_+-k_-}{k_B}=\frac{2}{\pi}\,\frac{|n_A-n_B|}{\bar n}\,\sin(\pi G)
\label{eq:W}
\end{equation}
to first order in $\Delta$. If both indices differ from 1 by amounts of order $\Delta$, replacing $\bar n$ by 1 changes $W$ at second order. The width is then
\begin{equation}
W=\frac{2}{\pi}\,|n_A-n_B|\,\sin(\pi G).
\label{eq:W1}
\end{equation}

For numbers, take a lossless model with the layer order of a Mo/Si mirror: A stands in the place of thin Mo, B in the place of Si. The indices are assumed to be $n_A=$ 0.92 and $n_B=$ 1.00. With $G=$ 0.15 and $\lambda_B=$ 13.5 nm, the period is 6.83 nm and layer A is 1.02 nm thick.

\subsection*{Step 1: keep two waves}

\textbf{Predict.} Near $k_B$, how many plane waves are needed to describe the field to leading order?

Two. The field obeys $E''+k^2n(z)^2E=0$. Put $z=0$ at the centre of an A layer and let $Q=\pi/d$. The first Fourier coefficient of the index profile is
\begin{equation}
f=\frac1d\int_{-Gd/2}^{Gd/2}\Delta\,e^{-2\pi i z/d}\,dz=\frac{\Delta\sin(\pi G)}{\pi}.
\label{eq:f}
\end{equation}
The constant part $n_B$ of the profile drops out of this coefficient. The harmonic $e^{2iQz}$ turns a wave $e^{-iQz}$ into $e^{iQz}$, and its conjugate does the reverse. Write
\begin{equation}
E(z)=a(z)e^{iQz}+b(z)e^{-iQz}.
\label{eq:E}
\end{equation}
With the time factor $e^{-i\omega t}$, $a$ is the forward and $b$ the backward amplitude.

To first order, $n^2=\bar n^2+2\bar n(n-\bar n)$. Collecting the terms in $e^{iQz}$ gives
\begin{equation}
a''+2iQa'+(k^2\bar n^2-Q^2)a+2k^2\bar n f\,b=0.
\label{eq:collect}
\end{equation}
Let the detuning be $\delta=\bar n(k-k_B)$, and take it to be of order $Q\Delta$. Then $a'$ is of order $Q\Delta$ and $a''$ of order $Q^2\Delta^2$, so $a''$ drops out at leading order. The bracket becomes $2Q\delta$, and the coupling can be evaluated at $k_B$. Waves such as $e^{\pm3iQz}$ have amplitudes of order $\Delta$ and act back at order $\Delta^2$. What remains is the two-wave model
\begin{equation}
\frac{d}{dz}\left(\begin{array}{c}a\\ b\end{array}\right)
=K\left(\begin{array}{c}a\\ b\end{array}\right),\qquad
K=i\left(\begin{array}{cc}\delta&\kappa\\-\kappa&-\delta\end{array}\right),\qquad
\kappa=\frac{Qf}{\bar n}=\frac{\Delta\sin(\pi G)}{\bar n d}.
\label{eq:model}
\end{equation}

\subsection*{Step 2: find the band}

\textbf{Predict.} Square the matrix $K$ before reading on. What decides whether the amplitudes oscillate or decay?

The off-diagonal entries cancel, and
\begin{equation}
K^2=(\kappa^2-\delta^2)\,\mathbf 1=\gamma^2\,\mathbf 1,\qquad \gamma=\sqrt{\kappa^2-\delta^2}.
\label{eq:K2}
\end{equation}
The eigenvalues of $K$ are $\pm\gamma$. They are real for $|\delta|<|\kappa|$ and imaginary for $|\delta|>|\kappa|$. The band edges are therefore $\delta=\pm|\kappa|$, so that
\begin{equation}
\bar n(k_+-k_-)=2|\kappa|,\qquad
W=\frac{2|\kappa|}{Q}=\frac{2}{\pi}\,\frac{|\Delta|}{\bar n}\,\sin(\pi G).
\label{eq:modelW}
\end{equation}
The two-wave model reproduces Eq.~(\ref{eq:W}) with no further expansion.

\textbf{Predict.} In the numerical stack, A has the lower index. Does the standing wave with its maxima in A belong to the upper or the lower edge in $k$?

Constant amplitudes solve Eq.~(\ref{eq:model}) if $b=a$ with $\delta=-\kappa$, or if $b=-a$ with $\delta=\kappa$. The first field is proportional to $\cos Qz$ and peaks at the centre of A; the second is proportional to $\sin Qz$ and vanishes there. For $n_A<n_B$, $\kappa$ is negative, so the cosine lies at $\delta=+|\kappa|$, the upper edge.

The model stack has $W=$ 2.34 \%. To first order the relative width in wavelength is the same, which gives 0.316 nm. Equation~(\ref{eq:W1}), with $\bar n$ replaced by 1, gives 2.31 \%.

\subsection*{Step 3: add periods}

\textbf{Predict.} If the number of periods $N$ is doubled, does the total-reflection band become narrower?

Let the stack fill $0<z<L=Nd$, with a medium of index $\bar n$ on both sides. To leading order $a$ and $b$ are continuous at its ends. No wave arrives from behind, so $b(L)=0$. Because of Eq.~(\ref{eq:K2}), the power series of the exponential sums to
\begin{equation}
e^{KL}=\cosh(\gamma L)\,\mathbf 1+\frac{\sinh(\gamma L)}{\gamma}\,K.
\label{eq:exp}
\end{equation}
Its second row, together with $b(L)=0$, yields the amplitude reflection coefficient
\begin{equation}
r=\frac{b(0)}{a(0)}=\frac{i\kappa\sinh\gamma L}{\gamma\cosh\gamma L-i\delta\sinh\gamma L}.
\label{eq:r}
\end{equation}
With $\gamma^2+\delta^2=\kappa^2$, the transmittance $T=1-|r|^2$ inside the band is
\begin{equation}
T=\frac{\gamma^2}{\gamma^2+\kappa^2\sinh^2\gamma L}.
\label{eq:T}
\end{equation}
It tends to zero as $L\to\infty$. At the edges the limit $\gamma\to0$ gives $T=1/(1+\kappa^2L^2)$, which also tends to zero.

Outside the band, set $\gamma=i\beta$ with $\beta=\sqrt{\delta^2-\kappa^2}$. Then
\begin{equation}
T=\frac{\beta^2}{\beta^2+\kappa^2\sin^2\beta L}\;\geq\;1-\frac{\kappa^2}{\delta^2}>0.
\label{eq:Tout}
\end{equation}
This bound does not contain $N$. Adding periods drives $T$ to zero for $|\delta|\leq|\kappa|$ and cannot do so elsewhere. The answer to the question is no: $N$ controls how closely total reflection is approached, while $\kappa$ fixes where it is approached.

Transmittances of the model stack, in percent:

\begin{center}
\begin{tabular}{cccc}
$N$ & $\delta=0$ & $|\delta|=|\kappa|$ & $|\delta|=2|\kappa|$\\
\hline
40 & 19.1 & 31.6 & 90.5\\
80 & 1.11 & 10.4 & 77.7\\
120 & 0.0589 & 4.89 & 75.9
\end{tabular}
\end{center}

The first two columns fall towards zero. In the last column, Eq.~(\ref{eq:Tout}) keeps $T$ at or above $3/4$ for every $N$.

\subsection*{Step 4: compare with the full layer problem}

The two-wave model dropped terms of higher order in $\Delta$. The layered wave equation can be solved without that step. Inside a layer of index $n_j$ and phase thickness $\phi_j=kn_jd_j$, the continuous pair $(E,E'/k)$ is carried forward by the real matrix
\begin{equation}
M_j=\left(\begin{array}{cc}\cos\phi_j&\sin\phi_j/n_j\\-n_j\sin\phi_j&\cos\phi_j\end{array}\right).
\label{eq:Mj}
\end{equation}
Let $M=M_BM_A$ be the matrix of one period and $C$ half its trace. With $\rho=(n_A-n_B)/(n_A+n_B)$, multiplication gives
\begin{equation}
(1-\rho^2)\,C=\cos(\phi_A+\phi_B)-\rho^2\cos(\phi_A-\phi_B).
\label{eq:C}
\end{equation}
Since $\det M=1$, the eigenvalues of $M$ are $C\pm\sqrt{C^2-1}$.

\textbf{Predict.} What happens to the power entering a semi-infinite stack when $C<-1$?

The eigenvalues are then real, and one has modulus below 1. The field in the stack is the decaying eigenvector, which can be chosen real because $M$ is real. Hence $\mathrm{Im}(E^*E')=0$ at the surface, no power enters, and the reflectance is 1. For $|C|<1$ the eigenvalues and eigenvectors are complex; the transmitted Bloch wave carries power, and the reflectance is below 1.

Setting $C=-1$ in Eq.~(\ref{eq:C}) and using $1+\cos u=2\cos^2(u/2)$ gives the edges:
\begin{equation}
\left|\cos\frac{\phi_A+\phi_B}{2}\right|=|\rho|\left|\cos\frac{\phi_A-\phi_B}{2}\right|.
\label{eq:edge}
\end{equation}
Let $x=(k-k_B)/k_B$. The definition of $\bar n$ makes $\phi_A+\phi_B=\pi(1+x)$, so the left side is $|\sin(\pi x/2)|$.

\textbf{Predict.} Replace each side by its leading term in $\Delta$. Where does $\sin(\pi G)$ come from this time?

To leading order $\phi_A-\phi_B=\pi(2G-1)$, and the cosine on the right becomes $\sin(\pi G)$. Also $|\rho|=|\Delta|/(2\bar n)$ at this order. Therefore
\begin{equation}
\frac{\pi|x|}{2}=\frac{|\Delta|}{2\bar n}\sin(\pi G),\qquad
W=2|x|=\frac{2}{\pi}\,\frac{|\Delta|}{\bar n}\,\sin(\pi G),
\label{eq:compare}
\end{equation}
in agreement with the two-wave model. The next table keeps $n_B$ and $G$ fixed and reduces the contrast. The third column takes both edges from $C=-1$ without expansion.

\begin{center}
\begin{tabular}{cccc}
$|\Delta|$ & two-wave $W$ (\%) & layered $W$ (\%) & excess of two-wave $W$ (\%)\\
\hline
0.08 & 2.34 & 2.26 & 3.8\\
0.04 & 1.16 & 1.14 & 1.8\\
0.02 & 0.580 & 0.575 & 0.89
\end{tabular}
\end{center}

The last column is relative to the layered width. It shrinks with the contrast, as the first-order derivation requires.

\subsection*{Step 5: use the result for a narrow band}

\textbf{Predict.} Layer A is made thin to narrow the band. What must be paid in periods?

At fixed indices close to 1, Eq.~(\ref{eq:W1}) gives a width proportional to $\sin(\pi G)$. Choosing $G=$ 0.15 instead of $G=1/2$ multiplies the width by 0.454. At the band centre, Eq.~(\ref{eq:T}) and $|\kappa|d=\pi W/2$ give
\begin{equation}
T(\delta=0)=\frac{1}{\cosh^2(\pi NW/2)}.
\label{eq:cost}
\end{equation}
A prescribed central transmittance fixes the product $NW$, so the required $N$ grows as $1/W$.

\textbf{Try it.} How many whole periods bring the central transmittance of the two-wave model down to 1 \% or less, for $G=$ 0.15 and for $G=1/2$?

Solving Eq.~(\ref{eq:cost}) for $N$ gives
\begin{equation}
N\geq\frac{2}{\pi W}\,\mathrm{arcosh}\frac{1}{\sqrt T}.
\label{eq:N}
\end{equation}
With $W$ from Eq.~(\ref{eq:W}) and the assumed indices, the answers are 82 periods for the thin A layer and 36 for equal thicknesses. The narrower band needs the thicker stack; once the stack is thick, further periods leave the limiting band edges where they are.